# Fisher's grain-boundary diffusion model: exponential profile and its memory error: verification in Python

```python
"""Fisher's model of a fast grain boundary leaking into slow grains.
Result under test: cb = c0 exp(-y/L), L^2 = delta Db sqrt(pi D t)/(2 D),
the outcome of a closure in which each grain sees a constant face value.
cb: boundary concentration, c0: surface value, y: depth, t: time,
delta: boundary width, Db, D: boundary and grain diffusivities.
Also tested: the profile phi(y/L) that keeps the history of cb.
Numerical work uses sqrt(D t) as unit of length and t as unit of time."""
import numpy as np
import mpmath as mp
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse.linalg import splu
from scipy.special import erfc, gamma

# Rough typical inputs: arsenic in polysilicon
temperature = 1273.15                 # K
time = 3600.0                         # s
D_cm, Db_cm = 1e-15, 1e-11            # cm2/s
delta, spacing, film = 0.5, 300.0, 1000.0   # nm
doping = 1e18                         # cm-3
segregation = 10.0                    # illustrative
D, Db = D_cm * 1e14, Db_cm * 1e14     # nm2/s
ell = np.sqrt(D * time)               # nm


def fisher_length(t):
    return np.sqrt(delta * Db * np.sqrt(np.pi * D * t) / (2 * D))


L = fisher_length(time)
Ls = L / ell
half = delta / (2 * ell)
ratio = Db / D


def line(nodes):
    """Control volumes and diffusion matrix with closed ends."""
    h = np.diff(nodes)
    vol = np.zeros(len(nodes))
    vol[:-1] += h / 2
    vol[1:] += h / 2
    diag = np.zeros(len(nodes))
    diag[:-1] += 1 / h
    diag[1:] += 1 / h
    K = sparse.diags([-1 / h, diag, -1 / h], [-1, 0, 1], format="csr")
    return vol, K


def stretched(end, b, n):
    return end * np.sinh(b * np.linspace(0, 1, n + 1)) / np.sinh(b)


x = stretched(10.0, 4.0, 80)
y = stretched(12 * Ls, 5.0, 160)
vol_x, Kx = line(x)
vol_y, Ky = line(y)


def two_dimensional(db_ratio, storage, grain_y):
    """Concentration at unit time; x index 0 is the boundary slab.
    Time evolution by a contour integral of the resolvent."""
    mass = vol_x.copy()
    cond = vol_x * grain_y
    mass[0] += half * storage
    cond[0] += half * db_ratio
    My = sparse.diags(vol_y[1:])
    A = sparse.kron(Kx, My) + sparse.kron(sparse.diags(cond), Ky[1:, 1:])
    M = sparse.kron(sparse.diags(mass), My)
    lift = np.kron(cond, -Ky[1:, 0].toarray().ravel())
    n = 14
    total = np.zeros(len(lift))
    for k in range(n // 2, n):
        th = (2 * k + 1) * np.pi / n - np.pi
        cot = 1 / np.tan(0.6407 * th)
        z = n * (0.5017 * th * cot - 0.6122 + 0.2645j * th)
        dz = n * (0.5017 * cot + 0.2645j
                  - 0.5017 * 0.6407 * th / np.sin(0.6407 * th) ** 2)
        lu = splu((z * M + A).tocsc(), permc_spec="MMD_AT_PLUS_A")
        u = lu.solve((lift / z).astype(complex))
        total += 2 * np.real(-1j / n * np.exp(z) * dz * u)
    return total.reshape(len(x), len(y) - 1), mass


# Leak coefficient of a grain whose face is held at one
A1 = -Kx[1:, 1:].toarray() / vol_x[1:, None]
grain = 1 - expm(A1) @ np.ones(len(x) - 1)
leak = (1 - grain[0]) / x[1]
assert abs(leak * np.sqrt(np.pi) - 1) < 2e-3
assert np.max(np.abs(grain - erfc(x[1:] / 2))) < 2e-3


def steady_boundary(nodes):
    """Boundary balance with the numerically found leak coefficient."""
    vol, K = line(nodes)
    mat = half * ratio * K[1:, 1:] + leak * sparse.diags(vol[1:])
    rhs = -half * ratio * K[1:, 0].toarray().ravel()
    return splu(mat.tocsc()).solve(rhs)


steady = steady_boundary(y)
assert np.max(np.abs(steady - np.exp(-y[1:] / Ls))) < 2e-3

# Profile with memory, as a power series
mp.mp.dps = 60
root = mp.pi ** mp.mpf("0.25")
series = [(-root) ** n / mp.factorial(n) * mp.rgamma(1 - mp.mpf(n) / 4)
          for n in range(301)]
series1 = [n * series[n] for n in range(1, 301)]
series2 = [n * series1[n] for n in range(1, 300)]


def evaluate(coefficients, eta):
    return float(mp.polyval(coefficients[::-1], mp.mpf(float(eta))))


def phi(eta):
    return evaluate(series, eta)


def memory_leak(eta):
    """Leak from the history of cb, in units of Fisher's leak at cb = c0."""
    def integrand(u):
        tau = 1 - u * u
        arg = eta * tau ** -0.25
        if arg > 20:
            return 0.0
        return -0.5 * eta * tau ** -1.25 * evaluate(series1, arg)
    return quad(integrand, 0, 1, epsabs=1e-10, epsrel=1e-9)[0]


leak_excess = {}
for eta in (1.0, 2.0, 3.0):
    history = memory_leak(eta)
    assert abs(history / evaluate(series2, eta) - 1) < 1e-6
    leak_excess[eta] = history / phi(eta)
    assert leak_excess[eta] > 1

etas = np.linspace(0.05, 10, 200)
phis = np.array([phi(e) for e in etas])
gap = np.exp(-etas) - phis
assert np.all(gap > 0) and np.all(np.diff(phis) < 0)


def tail(eta):
    p = (np.pi ** 0.25 * eta / 4) ** (4 / 3)
    return np.exp(-3 * p) / np.sqrt(1.5 * np.pi * p)


tail_error = [abs(phi(e) / tail(e) - 1) for e in (10.0, 20.0)]
assert tail_error[1] < 0.03 and tail_error[1] < 0.6 * tail_error[0]

# Two-dimensional solutions: uniform solid, reduced problem, full problem
uniform, _ = two_dimensional(1.0, 1.0, 1.0)
assert np.max(np.abs(uniform - erfc(y[1:] / 2))) < 2e-3

reduced, _ = two_dimensional(ratio, 0.0, 0.0)
near = y[1:] < 5 * Ls
phi_nodes = np.array([phi(v / Ls) for v in y[1:][near]])
series_error = np.max(np.abs(reduced[0][near] - phi_nodes))
assert series_error < 2e-3
mouth = np.pi ** 0.25 / gamma(0.75)
assert abs((1 - reduced[0, 0]) / y[1] * Ls / mouth - 1) < 0.01

full, mass = two_dimensional(ratio, 1.0, 1.0)
full_error = np.max(np.abs(full[0][near] - phi_nodes))
fisher_error = np.max(np.abs(full[0][near] - np.exp(-y[1:][near] / Ls)))
assert full_error < 0.01 and full_error < fisher_error


def full_at(eta):
    return np.exp(np.interp(eta * Ls, y[1:][near], np.log(full[0][near])))


# Boundary product found from the slope of the lateral integral
lateral = mass @ full
window = (y[1:] > Ls) & (y[1:] < 3 * Ls)
slope = np.polyfit(y[1:][window] * ell, np.log(lateral[window]), 1)[0]
L_fit = -1 / slope
product_fit = 2 * L_fit ** 2 * np.sqrt(D / (np.pi * time))
product_true = delta * Db
assert abs(2 * L ** 2 * np.sqrt(D / (np.pi * time)) / product_true - 1) < 1e-12

# Sizes of neglected effects
dt = time * 1e-4
rate = (np.exp(-L / fisher_length(time + dt))
        - np.exp(-L / fisher_length(time - dt))) / (2 * dt)
storage = delta * rate / (2 * leak * ell / time * np.exp(-1))
assert abs(storage / (delta * np.sqrt(np.pi) / (8 * ell)) - 1) < 3e-3
film_nodes = np.linspace(0, film / ell, 2001)
finite = steady_boundary(film_nodes)
finite_L = np.interp(Ls, film_nodes[1:], finite)
kT = constants.k * temperature / constants.e
ni = 3.87e16 * temperature ** 1.5 * np.exp(-0.605 / kT)  # rough silicon fit
electrons = doping / 2 + np.sqrt(doping ** 2 / 4 + ni ** 2)
field = 1 + doping / np.sqrt(doping ** 2 + 4 * ni ** 2)
D_factor = electrons / ni * field

print(f"temperature                         {temperature:.2f} K")
print(f"anneal time                         {time:.0f} s")
print(f"grain diffusivity D                 {D_cm:.1e} cm2/s")
print(f"boundary diffusivity Db             {Db_cm:.1e} cm2/s")
print(f"boundary width delta                {delta:.2f} nm")
print(f"boundary spacing                    {spacing:.0f} nm")
print(f"film thickness                      {film:.0f} nm")
print(f"grain diffusion length sqrt(Dt)     {ell:.2f} nm")
print(f"sqrt(pi D t)                        {ell*np.sqrt(np.pi):.2f} nm")
print(f"Fisher L squared                    {L**2:.4e} nm2")
print(f"Fisher decay length L               {L:.1f} nm")
print(f"Fisher decay length L               {L/1000:.4f} um")
print(f"numerical leak / Fisher leak        {leak*np.sqrt(np.pi):.5f}")
for eta in (1.0, 2.0, 3.0):
    print(f"y = {eta:.0f} L: depth                    {eta*L:.1f} nm")
    print(f"  cb/c0 Fisher                      {np.exp(-eta):.4f}")
    print(f"  cb/c0 with memory                 {phi(eta):.4f}")
    print(f"  cb/c0 full two-dimensional        {full_at(eta):.4f}")
    print(f"  true leak / Fisher leak, same cb  {leak_excess[eta]:.3f}")
print(f"mouth slope, memory / Fisher        {mouth:.4f}")
print(f"largest Fisher minus memory, cb/c0  {gap.max():.4f}")
print(f"  found at y/L                      {etas[gap.argmax()]:.2f}")
print(f"tail formula error at y = 10 L      {100*tail_error[0]:.2f} %")
print(f"tail formula error at y = 20 L      {100*tail_error[1]:.2f} %")
print(f"max |reduced 2D - series|, cb/c0    {series_error:.1e}")
print(f"max |full 2D - series|, cb/c0       {full_error:.1e}")
print(f"max |full 2D - Fisher|, cb/c0       {fisher_error:.4f}")
print(f"L from lateral slope, L to 3L       {L_fit:.1f} nm")
print(f"true delta Db                       {product_true:.1f} nm3/s")
print(f"delta Db from that slope            {product_fit:.1f} nm3/s")
print(f"found / true delta Db               {product_fit/product_true:.3f}")
print(f"Fisher storage/leak at y = L        {storage:.5f}")
print(f"Dt / L squared                      {1/Ls**2:.5f}")
print(f"delta squared / (Db t)              {delta**2/(Db*time):.1e}")
print(f"mid-grain c/cb, one constant face   {erfc(spacing/(4*ell)):.1e}")
print(f"Fisher, closed bottom: cb rise at L {100*(finite_L*np.e-1):.2f} %")
print(f"doping                              {doping:.1e} cm-3")
print(f"rough intrinsic density             {ni:.2e} cm-3")
print(f"D factor from carriers and field    {D_factor:.3f}")
print(f"  resulting change of L             {100*(D_factor**-0.25-1):.1f} %")
print(f"illustrative segregation factor     {segregation:.0f}")
print(f"  L with it                         {L*np.sqrt(segregation):.0f} nm")
print(f"  Fisher storage/leak at L with it  {storage*segregation:.4f}")
print(f"boundary speed sqrt(Dt)/t           {ell/time*3600:.1f} nm/h")
print("OK")
```

Running it gives:

```
temperature                         1273.15 K
anneal time                         3600 s
grain diffusivity D                 1.0e-15 cm2/s
boundary diffusivity Db             1.0e-11 cm2/s
boundary width delta                0.50 nm
boundary spacing                    300 nm
film thickness                      1000 nm
grain diffusion length sqrt(Dt)     18.97 nm
sqrt(pi D t)                        33.63 nm
Fisher L squared                    8.4075e+04 nm2
Fisher decay length L               290.0 nm
Fisher decay length L               0.2900 um
numerical leak / Fisher leak        1.00014
y = 1 L: depth                    290.0 nm
  cb/c0 Fisher                      0.3679
  cb/c0 with memory                 0.3103
  cb/c0 full two-dimensional        0.3105
  true leak / Fisher leak, same cb  1.412
y = 2 L: depth                    579.9 nm
  cb/c0 Fisher                      0.1353
  cb/c0 with memory                 0.0831
  cb/c0 full two-dimensional        0.0824
  true leak / Fisher leak, same cb  1.787
y = 3 L: depth                    869.9 nm
  cb/c0 Fisher                      0.0498
  cb/c0 with memory                 0.0197
  cb/c0 full two-dimensional        0.0192
  true leak / Fisher leak, same cb  2.134
mouth slope, memory / Fisher        1.0864
largest Fisher minus memory, cb/c0  0.0605
  found at y/L                      1.30
tail formula error at y = 10 L      3.92 %
tail formula error at y = 20 L      1.65 %
max |reduced 2D - series|, cb/c0    7.5e-05
max |full 2D - series|, cb/c0       3.3e-03
max |full 2D - Fisher|, cb/c0       0.0609
L from lateral slope, L to 3L       190.1 nm
true delta Db                       500.0 nm3/s
delta Db from that slope            214.9 nm3/s
found / true delta Db               0.430
Fisher storage/leak at y = L        0.00584
Dt / L squared                      0.00428
delta squared / (Db t)              6.9e-08
mid-grain c/cb, one constant face   2.3e-08
Fisher, closed bottom: cb rise at L 0.64 %
doping                              1.0e+18 cm-3
rough intrinsic density             7.08e+18 cm-3
D factor from carriers and field    1.149
  resulting change of L             -3.4 %
illustrative segregation factor     10
  L with it                         917 nm
  Fisher storage/leak at L with it  0.0584
boundary speed sqrt(Dt)/t           19.0 nm/h
OK
```
